# Gauge Invariance and Inverse-Square Convergence of the Discrete Berry Phase

## 1. Result

Take a one-dimensional insulator with $n$ occupied bands and divide one reciprocal vector $G$ into $N$ equal links of length $h=G/N$, with end points $k_j=k_0+jh$. Let the columns of $U_j$ be $n$ orthonormal occupied cell-periodic states at $k_j$. The discrete Berry phase is

$$\varphi_N=-\,\mathrm{Im}\ln\prod_{j=0}^{N-1}\det S_j ,\qquad S_j=U_j^\dagger U_{j+1}, \tag{1}$$

defined modulo $2\pi$. It does not depend on which orthonormal occupied states are chosen at each $k_j$, provided that the last frame $U_N$ is constructed from the first. If the occupied projector $P(k)$ is smooth, then for large $N$

$$\varphi_N=\varphi+\frac{C}{N^2}+O(N^{-4}),\qquad C=\frac{G^2}{6}\oint \mathrm{Im\,tr}\,(PP'P'')\,dk , \tag{2}$$

where $\varphi$ is the continuum Berry phase and primes denote $d/dk$. The "string length" in the inverse-square law is the number of links $N$; the length $G$ in reciprocal space is fixed. If $C=0$, convergence is faster than $N^{-2}$.

## 2. Closing the string

A Bloch state $\psi_k$ has the cell-periodic part $u_k=e^{-ikx}\psi_k$. Since $k$ and $k+G$ label the same Bloch states, the occupied spaces at the two ends are related by

$$P(k+G)=VP(k)V^\dagger,\qquad V=e^{-iGx}. \tag{3}$$

The closing frame in (1) is therefore $U_N=VU_0$. In a tight-binding basis we take the position operator to be diagonal, so $V$ is a diagonal matrix of phases fixed by the orbital positions.

We assume that a gap separates the occupied from the empty bands at every $k$. Crossings among the occupied bands are allowed, because only the projector on all of them has to be smooth.

## 3. Gauge invariance

Replace each frame by $U_jW_j$, where $W_j$ is any unitary $n\times n$ matrix. Then $S_j\to W_j^\dagger S_jW_{j+1}$ and

$$\det S_j\to(\det W_j)^*\,\det S_j\,\det W_{j+1}. \tag{4}$$

In the product over links, each interior factor $\det W_j$ meets its conjugate from the next link, and $|\det W_j|=1$. What remains is $(\det W_0)^*\det W_N$. The closing frame becomes $V(U_0W_0)=U_NW_0$, so $W_N=W_0$ and this factor is also 1. The whole complex product is invariant, not just its phase.

If the last frame is instead taken from a separate diagonalization at $k_0+G$, then $W_N$ is unrelated to $W_0$, and the phase shifts by the arbitrary amount $\arg\det W_0-\arg\det W_N$. For the chain of Section 6 with 12 links, twenty random gauges changed the closed product by at most $3\times10^{-15}$, with one or two occupied bands. With an untied endpoint the phase moved by up to 2.8 rad.

## 4. A smooth gauge for the whole loop

By gauge invariance we may evaluate (1) in any convenient gauge. Define frames $\tilde U(k)$ by

$$\tilde U'=K\tilde U,\qquad K=[P',P], \tag{5}$$

starting from an occupied frame. Since $K$ is anti-Hermitian, $\tilde U$ stays orthonormal. To see that it stays occupied, differentiate $P^2=P$, which gives $P'P+PP'=P'$, and multiply by $P$ on both sides, which gives $PP'P=0$. Hence

$$[K,P]=P'P-2PP'P+PP'=P'.$$

It follows that $(P\tilde U)'=P'\tilde U+PK\tilde U=KP\tilde U$. Thus $P\tilde U$ and $\tilde U$ obey the same equation with the same initial value and are equal. Moreover, $K\tilde U=P'\tilde U-PP'P\tilde U=P'\tilde U$, so

$$\tilde U^\dagger\tilde U'=\tilde U^\dagger PP'P\tilde U=0. \tag{6}$$

This is parallel transport. After one reciprocal vector the frame spans the space required by (3), but may be rotated: $\tilde U(k+G)=V\tilde U(k)M$. The unitary $M$ is the same for all $k$, because both $\tilde U(k+G)$ and $V\tilde U(k)$ solve the transport equation at $k+G$. Write $M=e^{i\Theta}$ with $\Theta$ Hermitian and set

$$U(k)=\tilde U(k)\,e^{-ik\Theta/G}. \tag{7}$$

Then $U(k+G)=V\tilde U(k)Me^{-ik\Theta/G}M^{-1}=VU(k)$, because $M$ commutes with functions of $\Theta$. This gauge is smooth and closes correctly. Equations (6) and (7) give $U^\dagger U'=-i\Theta/G$, so the continuum Berry phase is

$$\varphi=\oint i\,\mathrm{tr}(U^\dagger U')\,dk=\mathrm{tr}\,\Theta\pmod{2\pi}. \tag{8}$$

## 5. The error of one link and of the string

Consider a link with midpoint $k$. From (7), its determinant is

$$\det\!\big[U^\dagger(k-\tfrac h2)U(k+\tfrac h2)\big]=e^{-ih\,\mathrm{tr}\Theta/G}\,D(k,h),\qquad D(k,h)=\det\!\big[\tilde U^\dagger(k-\tfrac h2)\tilde U(k+\tfrac h2)\big]. \tag{9}$$

With the minus sign of (1), the first factor contributes $h\,\mathrm{tr}\Theta/G$ per link. The $N$ links together give $\mathrm{tr}\,\Theta=\varphi$, so the discretization error comes entirely from $D$.

Reversing $h$ exchanges the two frames and conjugates the determinant: $D(k,-h)=D(k,h)^*$. Since $D(k,0)=1$, the phase $-\mathrm{Im}\ln D$ is well defined for small $h$, and it is odd in $h$. Its linear term vanishes by (6). Therefore

$$-\mathrm{Im}\ln D(k,h)=h^3c_3(k)+O(h^5). \tag{10}$$

To find $c_3$ we may expand from the left end of the link; moving the argument of $c_3$ by $h/2$ affects only order $h^4$. Dropping the tilde, with all frames now parallel transported,

$$U^\dagger(k)U(k+h)=1+\frac{h^2}{2}U^\dagger U''+\frac{h^3}{6}U^\dagger U'''+O(h^4). \tag{11}$$

The difference from the unit matrix is of order $h^2$, so its square is of order $h^4$. To order $h^3$, $\ln\det=\mathrm{tr}\ln$ is the trace of the correction itself. Differentiating $U^\dagger U'=0$ once and then again gives

$$U^\dagger U''=-U'^\dagger U',\qquad U^\dagger U'''=-U''^\dagger U'-2U'^\dagger U''. \tag{12}$$

The trace of the first expression is real: it reduces the modulus of the determinant and leaves its phase alone. For the second, let $T=\mathrm{Im\,tr}(U'^\dagger U'')$. Since $\mathrm{tr}(U''^\dagger U')$ is the complex conjugate of $\mathrm{tr}(U'^\dagger U'')$, its imaginary part is $-T$, and $\mathrm{Im\,tr}(U^\dagger U''')=T-2T=-T$. The minus sign in (10) then gives $c_3=T/6$.

To write $T$ without reference to a gauge, use $P=UU^\dagger$, so that

$$P'=U'U^\dagger+UU'^\dagger,\qquad P''=U''U^\dagger+2U'U'^\dagger+UU''^\dagger .$$

By (6), $U^\dagger P'=U'^\dagger$ and $P''U=U''+UU''^\dagger U$. The last term vanishes when multiplied from the left by $U'^\dagger$. Thus

$$\mathrm{tr}(PP'P'')=\mathrm{tr}(U^\dagger P'P''U)=\mathrm{tr}(U'^\dagger U''),\qquad c_3=\tfrac16\,\mathrm{Im\,tr}(PP'P''). \tag{13}$$

It remains to add the links. By (3), $c_3$ has period $G$. For such a function with Fourier coefficients $b_p$, the equally spaced sum over midpoints $\bar k_j$ is

$$h\sum_{j}c_3(\bar k_j)=G\sum_{q=-\infty}^{\infty}b_{qN}\,e^{2\pi iqN\bar k_0/G}, \tag{14}$$

because the other harmonics cancel. The $q=0$ term is the integral. The rest falls faster than any power of $1/N$, since the Fourier coefficients of a smooth periodic function do so. Hence

$$\varphi_N-\varphi=h^2\oint c_3\,dk+N\,O(h^5)=\frac{G^2}{6N^2}\oint\mathrm{Im\,tr}(PP'P'')\,dk+O(N^{-4}),$$

which is (2). The derivation needs $h$ small enough for the parallel-transport determinant $D(k,h)$ to stay close to 1 on every link. That alone does not make $C/N^2$ an accurate estimate of the error; the higher-order terms must also be small compared with it (Section 9). In another gauge $\det S_j$ may carry any phase, but its modulus is the same. If a link determinant vanishes, $\varphi_N$ is undefined; if the gap closes on the loop, $P$ need not be smooth and the derivation fails.

The multiband coefficient was tested on a model with four orbitals and two filled bands. The projector integral and the extrapolated determinant phases both give $C=0.3626$ rad.

## 6. The Rice-Mele chain

Set the lattice constant to 1, so $G=2\pi$. Site A lies at 0 with energy $m$, and site B at $1/2$ with energy $-m$. The hopping is $t+\delta$ within a cell and $t-\delta$ between cells, with $t>0$ and $0<|\delta|<t$. The lower band is filled. With orbital positions included in the phases,

$$H(k)=\begin{pmatrix}m&f\\f^*&-m\end{pmatrix},\qquad f=(t+\delta)e^{ik/2}+(t-\delta)e^{-ik/2}=2t\cos\tfrac k2+2i\delta\sin\tfrac k2, \tag{15}$$

and $V=\mathrm{diag}(1,e^{-i\pi})=\mathrm{diag}(1,-1)$. The bands are $\pm\varepsilon$, with $\varepsilon^2=m^2+|f|^2$. The gap is smallest at $k=\pi$, where it equals $\Delta=2\sqrt{m^2+4\delta^2}$.

**Continuum phase.** Write $f=|f|e^{i\theta}$ and $m=\varepsilon\cos\beta$. The lower state is

$$u=\begin{pmatrix}-e^{i\theta}\sin(\beta/2)\\ \cos(\beta/2)\end{pmatrix},\qquad i\,u^\dagger u'=-\sin^2\!\tfrac\beta2\,\theta'=-\tfrac12\Big(1-\frac m\varepsilon\Big)\theta'. \tag{16}$$

From $k=0$ to $2\pi$, $f$ runs from $2t$ through $2i\delta$ to $-2t$, so $\theta$ changes by $\pi\,\mathrm{sgn}\,\delta$. The sign change of $e^{i\theta}$ means that $Vu(0)=-u(2\pi)$. The closing overlap is thus $-1$ and adds $\pi$. Also $\theta'=\mathrm{Im}(f^*f')/|f|^2=2t\delta/|f|^2$. Therefore

$$\varphi=\pi-\frac\pi2\,\mathrm{sgn}\,\delta+mt\delta\int_0^{2\pi}\frac{dk}{|f|^2\varepsilon}. \tag{17}$$

Put $k=2x$ and define $\nu=1-\delta^2/t^2$ and $\mu=4(t^2-\delta^2)/(m^2+4t^2)$. Then $|f|^2=4t^2(1-\nu\sin^2x)$ and $\varepsilon^2=(m^2+4t^2)(1-\mu\sin^2x)$. The integral is four times that over $0<x<\pi/2$, which gives

$$\varphi=\pi-\frac\pi2\,\mathrm{sgn}\,\delta+\frac{m\delta}{t\sqrt{m^2+4t^2}}\,\Pi(\nu|\mu), \tag{18}$$

$$\Pi(\nu|\mu)=\int_0^{\pi/2}\frac{dx}{(1-\nu\sin^2x)\sqrt{1-\mu\sin^2x}} .$$

The phase locates the Wannier function $w=G^{-1}\oint e^{ikx}u_k\,dk$, built in a smooth, correctly closed gauge. Writing $xe^{ikx}=-i\partial_ke^{ikx}$ and integrating by parts gives $\langle x\rangle=G^{-1}\oint i\,u^\dagger u'\,dk=\varphi/2\pi$, modulo a lattice constant. For $m=0$ and $\delta>0$ the centre is at $1/4$, the middle of the stronger bond. For $m\to+\infty$, $\mu\to0$ and $\Pi\to\pi t/(2|\delta|)$, so $\varphi\to\pi$: the electron sits on the low-energy site B at $1/2$.

**Coefficient.** Write $H=\mathbf d\cdot\boldsymbol\sigma$ with $\mathbf d=(2t\cos\frac k2,\,-2\delta\sin\frac k2,\,m)$ and $\mathbf n=\mathbf d/\varepsilon$. Then $P=(1-\mathbf n\cdot\boldsymbol\sigma)/2$. The trace of three Pauli matrices gives

$$\mathrm{Im\,tr}(PP'P'')=-\tfrac14\,\mathbf n\cdot(\mathbf n'\times\mathbf n'')=-\frac{\mathbf d\cdot(\mathbf d'\times\mathbf d'')}{4\varepsilon^3}=\frac{mt\delta}{8\varepsilon^3}. \tag{19}$$

In the second equality, derivatives of $1/\varepsilon$ only add terms that drop out of the triple product. In the third, $\mathbf d'\times\mathbf d''$ has only a $z$ component, $-\frac12t\delta(\sin^2\frac k2+\cos^2\frac k2)=-\frac12t\delta$. With $G=2\pi$, (2) becomes $C=(\pi^2mt\delta/12)\int_0^{2\pi}dk/\varepsilon^3$.

Let $q=1-\mu\sin^2x$ and $\mathcal E(\mu)=\int_0^{\pi/2}\sqrt q\,dx$. Direct differentiation shows

$$\mu\frac{d}{dx}\frac{\sin x\cos x}{\sqrt q}=\frac{\mu(1-2\sin^2x+\mu\sin^4x)}{q^{3/2}}=\sqrt q-\frac{1-\mu}{q^{3/2}} .$$

The left side integrates to zero, so $\int_0^{\pi/2}q^{-3/2}dx=\mathcal E(\mu)/(1-\mu)$. Since $(m^2+4t^2)(1-\mu)=m^2+4\delta^2$,

$$C=\frac{\pi^2mt\delta\,\mathcal E(\mu)}{3\sqrt{m^2+4t^2}\,(m^2+4\delta^2)}. \tag{20}$$

**Symmetric chains.** The coefficient vanishes at $m=0$, and by (19) also at $\delta=0$. In both cases the discrete phase has no error at all. For $m=0$ and $\delta>0$, (16) gives overlaps $\frac12(1+e^{i\Delta\theta_j})=e^{i\Delta\theta_j/2}\cos(\Delta\theta_j/2)$, where $\Delta\theta_j$ is the change of $\theta$ along the link. For $N\ge2$ and $k_0=0$ each $\Delta\theta_j$ is below $\pi$, so the cosines are positive. The phases sum to $-\pi/2$, and the closing sign adds $\pi$: $\varphi_N=\pi/2$. For $\delta=0$ and $m\ne0$, $H$ and $V$ are real. The product is then real, and $\varphi_N$ can only be 0 or $\pi$. To decide which, write the lower state as $u=(-\sin\frac\chi2,\,\cos\frac\chi2)^T$ with $\cos\chi=m/\varepsilon$ and $\sin\chi=f/\varepsilon$. For $m>0$, $\chi$ runs from $\chi_0<\pi/2$ to $-\chi_0$, so every overlap $\cos(\Delta\chi_j/2)$ is positive, while $Vu(0)=-u(2\pi)$. Hence $\varphi_N=\pi$ for every $N$. For $m<0$, $\chi$ runs from $\chi_0>\pi/2$ to $2\pi-\chi_0$; the overlaps are again positive, but $Vu(0)=u(2\pi)$, and $\varphi_N=0$ for every $N$. Strings of five links give $\pi/2$ and, for $m=0.6t$, $\pi$, to all ten decimals shown in the numerical output.

## 7. Numbers for a moderate gap

Take $t=1$, $\delta=0.3$, $m=0.6$, with energies in units of $t$. The gap is $2\sqrt{0.36+0.36}=1.697$. Equation (18) gives $\varphi=2.434818$ rad, so the Wannier centre is at $2.434818/2\pi=0.387513$, between the bond centre and site B. For the coefficient, $\mu=3.64/4.36=0.835$ and

$$C=\frac{\pi^2(0.18)}{3(2.088)(0.72)}\,\mathcal E(0.835)=0.394\,\mathcal E(0.835)=0.4547\ \text{rad}.$$

| $N$ | $\varphi_N-\varphi$ (rad) | $N^2(\varphi_N-\varphi)$ (rad) |
|---:|---:|---:|
| 8 | $7.147\times10^{-3}$ | 0.45742 |
| 16 | $1.780\times10^{-3}$ | 0.45556 |
| 32 | $4.442\times10^{-4}$ | 0.45490 |
| 64 | $1.110\times10^{-4}$ | 0.45474 |

The last column approaches $C=0.45468$. Its excess over $C$, multiplied by $N^2$, is 0.225 at both $N=16$ and $N=32$, as expected of an $N^{-4}$ correction to the phase. After $C/N^2$ is removed, the observed order of the remaining error between $N=64$ and 128 is 4.000.

To reach an error of $10^{-4}$ rad, (2) requires $N\ge\sqrt{0.4547/10^{-4}}=67.4$, hence 68 links; direct search also finds 68. This corresponds to $1.6\times10^{-5}$ lattice constants in the Wannier centre. One diagonalization is needed per point, so a hundredfold smaller error costs ten times as many.

Extrapolation is cheaper. The combination $(4\varphi_{2N}-\varphi_N)/3$ cancels $C/N^2$, and the longer string already contains the points of the shorter one. From the first two rows its error is $(4\times1.780-7.147)\times10^{-3}/3\approx-1\times10^{-5}$ rad, obtained with 16 diagonalizations. A single string would need more than 200 links for the same accuracy.

## 8. Two bands from one: the doubled cell

Describing the same chain with a cell of length 2 gives two occupied bands and halves the reciprocal vector to $\pi$. At wave number $K$ the frame contains $e^{-iKx}\psi_K$ and $e^{-iKx}\psi_{K+\pi}$. An overlap between different members at neighbouring points acquires the factor $1+e^{\pm i\pi}=0$ from the two original cells. The determinant is thus the product of two single-band overlaps, and $N$ links of the doubled cell cover the $2N$ links of the original string.

At the end of the string, $V$ carries $\psi_0$ into the place of the second member and $\psi_\pi$ into that of the first. This exchange of columns gives a factor $-1$, so

$$\varphi_N^{\text{double}}=\varphi_{2N}^{\text{single}}+\pi\pmod{2\pi}. \tag{21}$$

The added $\pi$ has a direct meaning: the centres $x_0$ and $x_0+1$ in a cell of length 2 give $(2\pi/2)(2x_0+1)=2\pi x_0+\pi$. Numerically, 12 links of the doubled cell give 5.577201 rad and 24 links of the single cell give 2.435608 rad, which differ by $\pi$. At $K=\pi/2$, a point of this string, the two occupied energies coincide and diagonalization may return any mixture of the states. The determinant is unaffected.

## 9. When the inverse-square law sets in

The expansion needs $\mathbf n$ to turn little along a link. At $k=\pi$, $\mathbf d'=(-t,0,0)$ is perpendicular to $\mathbf d$, so $|\mathbf n'|=t/\varepsilon=2t/\Delta$. The condition $h|\mathbf n'|\ll1$ becomes

$$N\gg\frac{4\pi t}{\Delta}. \tag{22}$$

The right side is 7.4 for the chain of Section 7. For $\delta=0.02$ and $m=0.04$ the gap is 0.1131 and the right side is 111. The coefficient gives no warning of this. If the gap closes at fixed $m=2\delta$, then $\mathcal E(\mu)\to1$ and (20) tends to $\pi^2/24=0.411$; the narrow-gap chain has $C=0.412$ rad.

The ratio of its actual error to $C/N^2$ depends on where the string begins:

| $N$ | a point at $k=\pi$ | no point at $k=\pi$ |
|---:|---:|---:|
| 8 | 0.336 | 1.450 |
| 32 | 0.791 | 1.189 |
| 128 | 0.998 | 1.002 |
| 512 | 1.000 | 1.000 |

For these two chains condition (22) is cautious. At $N=128$, only slightly above 111, the law already holds to 0.2%, and the moderate-gap string with $N=8$ follows it to 0.6% for $k_0=0$ and to 1% after a half-step shift. Condition (22) is not sufficient by itself when the gap is wide, because $N\gg1$ is needed as well. For $\delta=0.3$ and $m=100$ the right side of (22) is 0.063, yet the ratio of the error to $C/N^2$ is 0.61, 0.88, 0.97 and 0.99 for $N=1$, 2, 4 and 8.

Equation (14), which applies equally to the coefficients of the higher powers of $h$, says that the dependence on the starting point must disappear faster than any power of $1/N$ once the string resolves the region near $k=\pi$. For the moderate gap, a half-step shift at $N=64$ changes the phase by less than $10^{-15}$ rad. Comparing two shifted strings is therefore a useful check of resolution, provided they are not related by symmetry. With time reversal, $P(-k)=P(k)^*$, and strings starting at $k_0$ and $-k_0$ give the same phase for every $N$. The pair $k_0=h/4$ and $3h/4$ thus agrees exactly even for the unresolved narrow-gap string with $N=8$, whereas the pair $k_0=0$ and $h/2$ of the table exposes it. Their agreement does not show that the phase is converged, because both still carry the common error $C/N^2$; that error is revealed by changing $N$.

## Calculated quantities

```
Rice-Mele: t = 1.0, delta = 0.3, m = 0.6 (units of t)
minimum direct gap = 1.69706 t
closed-form Berry phase = 2.43481827 rad
Wannier centre = 0.38751336 lattice constants
closed-form coefficient C = 0.454681 rad
links N | phase (rad) | error (rad) | N^2 * error (rad)
   8 | 2.44196545 | 7.1472e-03 | 0.457420
  16 | 2.43659780 | 1.7795e-03 | 0.455560
  32 | 2.43526251 | 4.4424e-04 | 0.454901
  64 | 2.43492929 | 1.1102e-04 | 0.454736
 128 | 2.43484602 | 2.7752e-05 | 0.454695
 256 | 2.43482521 | 6.9379e-06 | 0.454685
observed order of error, N = 64 to 128: 2.0001
order after removing C/N^2, N = 64 to 128: 4.000
error extrapolated from N = 128, 256: -2.10e-10 rad
links for error 1e-04 rad: predicted 68, found 68
1 band(s), 20 random gauges: largest change of closed product = 1.1e-15
  largest phase change with untied endpoint = 2.775 rad
2 band(s), 20 random gauges: largest change of closed product = 3.0e-15
  largest phase change with untied endpoint = 2.480 rad
single cell, 24 links: 2.43560832 rad
double cell, 12 links: 5.57720098 rad
m = 0, 5 links: phase/pi = 0.5000000000
delta = 0, 5 links: |phase|/pi = 1.0000000000
four-orbital model: C from projectors = 0.362618 rad
four-orbital model: C from determinants = 0.362618 rad
half-step shift of string, N = 64: -4.4e-16 rad
narrow gap: delta = 0.02, m = 0.04, gap = 0.11314 t
narrow gap: phase = 2.35708484 rad, C = 0.411883 rad
links N | N^2*error/C, point at k=pi | no point at k=pi
   8 | 0.33637 | 1.44999
  32 | 0.79102 | 1.18851
 128 | 0.99849 | 1.00157
 512 | 1.00000 | 1.00000
```
